# The Branch Point of a One-Dimensional Two-Band Crystal

## 1. A case that can be seen through at once

Take two waves with opposite velocities whose energies cross at $\kappa=0$ and vary linearly there, as $+c\kappa$ and $-c\kappa$ with $c>0$. Let a real coupling $V>0$ mix them. The energy $e$, measured from the crossing, is an eigenvalue of

$$
\begin{pmatrix} c\kappa & V\\ V & -c\kappa\end{pmatrix},
\qquad\text{so}\qquad e^2=V^2+c^2\kappa^2 .
$$

For real $\kappa$ there is no solution with $|e|<V$: this is the gap. An imaginary wave number $\kappa=iq$ gives $\kappa^2=-q^2$, and then

$$
q(e)=\frac{\sqrt{V^2-e^2}}{c}.
$$

The wave now varies as $e^{i\kappa x}=e^{-qx}$. It cannot exist in an infinite crystal, because it grows without bound on one side, but it can exist next to a surface or an interface. The curve $q(e)$ leaves the valence edge $e=-V$ at $q=0$, rises to $V/c$ at midgap, and returns to zero at the conduction edge $e=V$. The valence and conduction bands are thus two parts of one curve, joined through the gap. The point where they join, at the largest $q$, is the branch point.

In this case symmetry places it at midgap. A real electron also has a kinetic term $t\kappa^2$, the same for both waves. At $\kappa=iq$ this term equals $-tq^2$, which is negative, so in this one-dimensional model it pulls the branch point below midgap. The rest of these notes makes this quantitative and shows in what sense the gap states change character there.

## 2. The two-band model

An electron of mass $m$ moves in a cosine potential of period $a$:

$$
-t\,\psi''+2V\cos(Gx)\,\psi=E\psi,\qquad t=\frac{\hbar^2}{2m},\qquad G=\frac{2\pi}{a}.
$$

We take $V>0$. This is no restriction, since moving the origin by $a/2$ reverses the sign of the cosine.

Near the zone boundary $k=G/2$, the plane waves $k$ and $k-G$ have nearly equal kinetic energy. The model keeps these two:

$$
\psi=A\,e^{ikx}+B\,e^{i(k-G)x}.
$$

Because $2V\cos(Gx)=Ve^{iGx}+Ve^{-iGx}$, the potential couples them with strength $V$. It also couples them to other plane waves, which are dropped here and examined in section 7.

Write $k=G/2+\kappa$ and $\varepsilon_0=t(G/2)^2$. The kinetic energies are

$$
t\left(\pm\tfrac{G}{2}+\kappa\right)^2=\varepsilon_0\pm tG\kappa+t\kappa^2 .
$$

With $e=E-\varepsilon_0$, the amplitudes obey

$$
\begin{aligned}
(t\kappa^2+tG\kappa-e)A+VB&=0,\\
VA+(t\kappa^2-tG\kappa-e)B&=0.
\end{aligned}
$$

A nonzero solution requires a vanishing determinant:

$$
(t\kappa^2-e)^2-t^2G^2\kappa^2=V^2. \tag{1}
$$

For real $\kappa$ the two bands are therefore

$$
e_\pm=t\kappa^2\pm\sqrt{V^2+t^2G^2\kappa^2}.
$$

At $\kappa=0$ they lie at $\pm V$. To see whether $-V$ is a maximum of the lower band, expand for small $\kappa$ and use $tG^2=4\varepsilon_0$:

$$
e_-\approx -V+t\kappa^2-\frac{t^2G^2\kappa^2}{2V}
=-V+t\kappa^2\left(1-\frac{2\varepsilon_0}{V}\right).
$$

It is a local maximum when $V<2\varepsilon_0$, which we assume from now on. For larger $V$ the band curves upward at the zone boundary. A local maximum need not be the top of the band: at $|\kappa|=G/2$ the lower band equals $\varepsilon_0-\sqrt{V^2+4\varepsilon_0^2}$, which lies above $-V$ once $V>\tfrac32\varepsilon_0$. So $-V$ is the top of the lower band over the whole zone only for $V\le\tfrac32\varepsilon_0$; between $\tfrac32\varepsilon_0$ and $2\varepsilon_0$ the names "valence edge" and "gap" refer to the neighbourhood of the zone boundary alone (see section 4).

## 3. The loop through the gap

Set $\kappa=iq$ with $q\ge 0$. Equation (1) becomes

$$
(e+tq^2)^2=V^2-t^2G^2q^2. \tag{2}
$$

For real $e$ the left side is not negative, so $q$ cannot exceed

$$
\boxed{q_b=\frac{V}{tG}} .
$$

Taking the square root of (2) gives two branches:

$$
e=-tq^2\pm R,\qquad R=\sqrt{V^2-t^2G^2q^2}.
$$

At $q=0$ they start from the conduction edge (upper sign) and the valence edge (lower sign). At $q=q_b$ the root $R$ vanishes and they meet at

$$
\boxed{e_b=-tq_b^2=-\frac{V^2}{tG^2}=-\frac{V^2}{4\varepsilon_0}} .
$$

We must check that the branches do not overlap in energy on the way. Since $dR/dq=-t^2G^2q/R$, the slopes are

$$
\begin{aligned}
\text{upper:}\quad \frac{de}{dq}&=-2tq-\frac{t^2G^2q}{R}<0,\\
\text{lower:}\quad \frac{de}{dq}&=-2tq+\frac{t^2G^2q}{R}=2tq\left(\frac{2\varepsilon_0}{R}-1\right)>0 .
\end{aligned}
$$

The last sign holds because $R\le V<2\varepsilon_0$. The upper branch falls from $V$ to $e_b$ and the lower one rises from $-V$ to $e_b$. Each energy in the gap thus has one value of $q$, and the largest value occurs at $e_b$ alone. This is where gap states decay fastest.

The name "branch point" comes from the square root. Near $q_b$,

$$
R^2=V^2\left(1-\frac{q^2}{q_b^2}\right)\approx 2V^2\left(1-\frac{q}{q_b}\right),
$$

so $e-e_b$ varies as $\pm\sqrt{q_b-q}$ to leading order. If $\kappa$ is carried once around $iq_b$ in the complex plane, the root changes sign and the valence branch turns into the conduction branch.

## 4. The decay constant as a function of energy

Let $y=tq^2$. Expanding (2), with $t^2G^2q^2=4\varepsilon_0y$, gives

$$
y^2+2(e+2\varepsilon_0)y+e^2-V^2=0 .
$$

In the gap the product of the two roots, $e^2-V^2$, is negative, so one root is positive:

$$
tq^2=S-e-2\varepsilon_0,\qquad S=\sqrt{4\varepsilon_0^2+4\varepsilon_0e+V^2}. \tag{3}
$$

Here $(e+2\varepsilon_0)^2-(e^2-V^2)=S^2$ was used. From $dS/de=2\varepsilon_0/S$ it follows that

$$
\frac{dq}{de}=\frac{1}{2tq}\left(\frac{2\varepsilon_0}{S}-1\right). \tag{4}
$$

This vanishes when $S=2\varepsilon_0$, that is, when $4\varepsilon_0e+V^2=0$, which is $e=e_b$ again. Since $S$ grows with $e$, the slope is positive below $e_b$ and negative above.

The negative root for $y$ means a real $\kappa$, with $t\kappa^2=S+e+2\varepsilon_0$. This would be a propagating wave at an energy inside the gap. In the gap $S>e+2\varepsilon_0$, so $t\kappa^2>2(e+2\varepsilon_0)>2(2\varepsilon_0-V)$. For $V<\tfrac32\varepsilon_0$ this exceeds $\varepsilon_0$, hence $|\kappa|>G/2$, and the wave lies outside the zone. It is a product of using two plane waves far from the boundary where they were chosen, and it is discarded. For $V$ between $\tfrac32\varepsilon_0$ and $2\varepsilon_0$ it can enter the zone. The loop of section 3 still exists there, but the model has become a poor description of a crystal.

## 5. What the gap states are made of

The first amplitude equation, with $\kappa=iq$, gives

$$
\frac{B}{A}=\frac{e-t\kappa^2-tG\kappa}{V}=\frac{e+tq^2-itGq}{V}.
$$

By (2) its modulus is one. It can be written as $e^{-2i\varphi}$ with

$$
\cos2\varphi=\frac{e+tq^2}{V},\qquad \sin2\varphi=\frac{tGq}{V}=\frac{q}{q_b}.
$$

Choose $A=\tfrac12e^{i\varphi}$ and $B=\tfrac12e^{-i\varphi}$. The two plane waves carry $e^{\pm iGx/2}e^{-qx}$, so

$$
\psi=e^{-qx}\cos\!\left(\tfrac{Gx}{2}+\varphi\right)
=e^{-qx}\left[\cos\varphi\,\cos\tfrac{Gx}{2}-\sin\varphi\,\sin\tfrac{Gx}{2}\right].
$$

At the conduction edge $\varphi=0$ and the wave is $\cos(Gx/2)$, whose density peaks at $x=0$, where the potential is highest. At the valence edge $\varphi=\pi/2$ and the wave is $\sin(Gx/2)$, whose density peaks where the potential is lowest. The bracket therefore splits a gap state into the two edge waves. The conduction part has weight

$$
w_c=\cos^2\varphi=\frac12\left(1+\frac{e+tq^2}{V}\right). \tag{5}
$$

By (3), $e+tq^2=S-2\varepsilon_0$, which increases with $e$. The weight rises steadily from 0 at the valence edge to 1 at the conduction edge. At $e_b=-tq_b^2$ it is $\tfrac12$.

The composition thus changes gradually, with no jump at the branch point. The weight also depends on what is counted: here, the edge waves multiplied by the common envelope $e^{-qx}$. A second quantity, built from the band energies alone, changes sign at the branch point. It rests on a choice of its own, a uniform average over the cell: at a fixed point $x$ the product of the decaying and the growing gap state varies as $\cos2\varphi+\cos Gx$, and the energy at which this vanishes moves across the whole gap as $x$ goes from $0$ to $a/2$.

## 6. The balance of valence and conduction bands

Consider now the full crystal, with all its bands $E_n(k)$ and Bloch waves $\psi_{nk}$ normalized to one in a cell. Its Green's function at an energy $E$ in the gap is

$$
\mathcal G(x,x')=\frac{a}{2\pi}\int dk\sum_n\frac{\psi_{nk}(x)\,\psi_{nk}^*(x')}{E-E_n(k)},
$$

with $k$ running over one zone. Set $x=x'+Na$ with an integer $N\ge1$ and integrate $x'$ over a cell. Bloch's theorem gives $\psi_{nk}(x'+Na)=e^{ikNa}\psi_{nk}(x')$, and the normalization removes the waves:

$$
g_N=\frac{a}{2\pi}\int_0^{G}dk\,e^{ikNa}F(k),\qquad F(k)=\sum_n\frac{1}{E-E_n(k)} .
$$

Let $S_v$ be the part from the lowest band and $S_c$ the part from all higher bands, so that $g_N=S_v+S_c$. Valence states lie below $E$ and enter with positive denominators, conduction states with negative ones.

To evaluate the integral, close the path in the upper half plane by a rectangle over $0\le\mathrm{Re}\,k\le G$.

- **Sides.** $F(k)$ is the trace of the resolvent, so it is single-valued, and it has period $G$. So has $e^{ikNa}$. The two vertical sides cancel.
- **Top.** At height $\eta$ and for $E>0$, as here, each free denominator obeys $|E-t(k+jG)^2|\ge t\eta^2$, because both factors of the difference of squares have imaginary parts of size $\eta$. The potential has norm at most $2V$. Once $t\eta^2>4V$, the expansion of the resolvent in powers of the potential converges, and $|F|\le2\sum_j|E-t(k+jG)^2|^{-1}$. This sum stays bounded as $\eta$ grows, while $|e^{ikNa}|=e^{-\eta Na}$ tends to zero.
- **Inside.** A pole needs a solution of Bloch form at energy $E$. A second-order equation has two independent solutions, here one decaying and one growing, so one pole lies inside: $k_0=G/2+iq$.

Near $k_0$ and away from the branch point, one eigenvalue passes through $E$, and

$$
\frac{1}{E-E_n(k)}\approx-\frac{1}{(dE_n/dk)(k-k_0)} .
$$

The residue is $-dk/dE=-i\,dq/dE$. Multiplying by $2\pi i$ gives $2\pi\,dq/dE$, and $e^{ik_0Na}=(-1)^Ne^{-qNa}$ since $Ga/2=\pi$. Hence

$$
\boxed{S_v+S_c=(-1)^N\,a\,\frac{dq}{dE}\,e^{-qNa}} . \tag{6}
$$

Where $q$ is largest, $dq/dE=0$ and $S_v=-S_c$ for every $N\ge1$: the two groups of bands contribute equally and cancel. At that energy itself (6) follows by continuity in $E$. With the alternating factor $(-1)^N$ removed, the sum has the sign of $dq/dE$. It is positive where $q$ rises toward its maximum, which is the sign of the valence denominators, and negative where $q$ falls, which is the sign of the conduction denominators. This sign change of the total follows from (6). That $S_v$ and $S_c$ separately carry these signs is not proved here, because the factor $e^{ikNa}$ oscillates; the table for $N=2$ in section 8 shows it for the example.

In the two-band model the same residue gives a pole term $(dq/de)\,e^{-qX}$ at a distance $X=Na$, once the factor $(-1)^N a$ of (6) is removed. By (4) it changes sign at $e_b$. There we use the pole term alone, because the truncated bands are not smoothly periodic in $k$ and the contour does not close.

The loop also suggests how the separate sums behave at large $N$. For $E$ below the branch point, the pole lies on the valence branch, so $S_v$ contains a term decaying as $e^{-qNa}$. Splitting the sum into two groups leaves each with a cut that starts at $q_b$, and the cut parts decay as $e^{-q_bNa}$ times a power of $N$. The square root at $q_b$ makes this power $N^{-3/2}$ at large $N$ for $E\ne E_b$, and $N^{-1/2}$ at $E_b$ itself. Since $q<q_b$, the valence bands should win at large distance; above the branch point the roles are exchanged. This argument carries the sheet structure of the two-band model over to the full crystal, and the numbers below support it.

## 7. What the dropped plane waves do

The wave $k$ also couples to $k+G$, and $k-G$ couples to $k-2G$. At the zone boundary these dropped waves have wave numbers $\pm3G/2$ and kinetic energy $9\varepsilon_0$. Second-order perturbation theory shifts each retained wave by

$$
\frac{V^2}{\varepsilon_0-9\varepsilon_0}=-\frac{V^2}{8\varepsilon_0}.
$$

No dropped wave couples directly to both retained ones, so at this order their mutual coupling is unchanged. The shift is common to both gap edges. At the branch point $\kappa$ is of order $V$, so the shift there differs from this value only at higher order. Measured from the true midgap, the branch point should therefore approach $-V^2/(4\varepsilon_0)$ as $V\to0$.

## 8. Numbers

Take round model parameters: $a=0.30$ nm, $V=1.0$ eV and the free-electron mass, so $t=0.03810$ eV nm². Then

$$
\begin{aligned}
G&=\frac{2\pi}{0.30}=20.94\ \text{nm}^{-1},\\
\varepsilon_0&=0.03810\times(10.472)^2=4.178\ \text{eV},\\
q_b&=\frac{1.0}{0.03810\times20.94}=1.253\ \text{nm}^{-1},\\
e_b&=-\frac{1.0^2}{4\times4.178}=-0.0598\ \text{eV}.
\end{aligned}
$$

The gap is 2.0 eV, and the branch point lies $1.0-0.0598=0.940$ eV above the valence edge. The density decays as $e^{-2qx}$, with a shortest decay length $1/(2q_b)=0.399$ nm, about 1.3 lattice constants.

Some gap states of the two-band model, with the pole term at distance $2a$:

| $e$ (eV) | $q$ (nm⁻¹) | $w_c$ | pole term (eV⁻¹ nm⁻¹) |
|---|---|---|---|
| −0.50 | 1.118 | 0.274 | 0.344 |
| −0.0598 | 1.253 | 0.500 | 0.000 |
| 0 | 1.251 | 0.530 | −0.035 |
| 0.50 | 1.053 | 0.771 | −0.404 |

At midgap $q$ is only 0.2% below its maximum. The maximum is flat, so the decay length hardly reveals where the branch point is; the sign of the pole term does.

For the full cosine crystal, the numerical check finds $q(E)$ by integrating the Schrödinger equation over one cell, and the band sums by plane-wave diagonalization. Midgap lies 0.0299 eV below $\varepsilon_0$, as the estimate $V^2/(8\varepsilon_0)$ gives. The branch point lies 0.0594 eV below midgap, against 0.0598 eV from the two-band formula, a difference of 0.7% of the shift. For $V=0.5$ and $0.25$ eV the difference falls to 0.2% and to below 0.1%, in line with the limit in section 7. The largest $q$ is 1.250 nm⁻¹, 0.3% below the two-band value.

The band sums at $N=2$, in eV⁻¹, show the balance:

| $E-E_b$ (eV) | $S_v$ | $S_c$ | sum |
|---|---|---|---|
| −0.5 | 0.172 | −0.045 | 0.127 |
| 0 | 0.072 | −0.072 | 0.000 |
| 0.5 | 0.041 | −0.143 | −0.103 |

At 0.5 eV below the branch point, $|S_v/S_c|$ grows from 16 at $N=10$ to 52 at $N=20$. At 0.5 eV above, it falls from 0.075 to 0.025. At the branch point it is 1.000 for both distances. Of the growth from 16 to 52, a factor 3.2, the exponential $e^{(q_b-q)\,10a}$ supplies only about 1.7, with $q$ from (3); the rest comes from the power of $N$ in the cut part.

## 9. Use for band offsets

An interface state at an energy in both gaps decays into each crystal with that crystal's own $q(E)$. The branch point is the energy at which the valence and conduction contributions to the cell-averaged Green's function cancel, and this suggests it as a reference level for charge balance. The balance is a property of the bulk crystal averaged over a cell: the valence-band weight of a gap state cut off at a given plane depends on where in the cell the cut lies, and it need not be one half at the branch point. If the branch points of crystals 1 and 2 are assumed to line up, their valence edges $E_v=E_b-V+V^2/(4\varepsilon_0)$ differ by

$$
E_v^{(1)}-E_v^{(2)}=\left(V_2-\frac{V_2^2}{4\varepsilon_0^{(2)}}\right)-\left(V_1-\frac{V_1^2}{4\varepsilon_0^{(1)}}\right).
$$

This uses the two-band position of the branch point, which agrees with the full crystal only for $V$ well below $\varepsilon_0$ (section 7). The alignment itself is an added assumption. It supposes that charge transfer at the interface sets up a dipole that brings the two levels together. The model contains neither electron-electron interaction nor an interface, so it fixes the position of the branch point within each model crystal but cannot show how closely a real junction follows the rule. It is also one-dimensional. In a three-dimensional crystal $q$ depends on the orientation of the interface and on the wave vector along it, so the branch point generally varies with that wave vector, and a single reference level requires some average over it. That level need not lie near the middle of the fundamental gap, or even inside it: in InAs and InN it lies above the conduction-band minimum. The formula above is therefore not a rule for real offsets in terms of measured gaps.

## Computed results

```
lattice constant a = 0.30 nm, V = 1.00 eV
t = hbar^2/2m = 0.038100 eV nm^2
G = 20.9440 1/nm, eps0 = 4.1781 eV
two-band gap = 2.0000 eV
branch energy e_b, formula = -0.05984 eV from midgap
branch energy e_b, search  = -0.05984 eV from midgap
E_b above valence edge = 0.94016 eV
q_b, formula = 1.25319 1/nm, search = 1.25319 1/nm
density decay length 1/(2 q_b) = 0.3990 nm
two-band gap states; pole term at distance 2a:
e (eV), q (1/nm), conduction weight, pole term (1/(eV nm))
 -0.90000   0.57804   0.05637    1.90662
 -0.50000   1.11761   0.27379    0.34374
 -0.05984   1.25319   0.50000   -0.00000
  0.00000   1.25096   0.52981   -0.03509
  0.50000   1.05296   0.77112   -0.40377
  0.90000   0.51888   0.95513   -1.81981
full cosine crystal, energies from the mean potential:
valence top = 3.14908 eV
conduction bottom = 5.14729 eV
midgap = 4.14819 eV, minus eps0 = -0.02993 eV
estimate -V^2/(8 eps0) = -0.02992 eV
branch point = 4.08878 eV
branch point minus midgap = -0.05941 eV
branch point above valence top = 0.93970 eV
largest q = 1.24987 1/nm
band sums at N = 2: E - E_b (eV), S_v, S_c, total (1/eV)
-0.50   0.17162  -0.04480   0.12682
 0.00   0.07244  -0.07244  -0.00000
 0.50   0.04091  -0.14348  -0.10256
largest error of the pole law = 8.7e-07 1/eV
|S_v/S_c|: E - E_b (eV), N = 10, N = 20
-0.50   15.9616   51.5934
 0.00    1.0000    1.0000
 0.50    0.0752    0.0254
V (eV), full-crystal E_b - midgap (eV), ratio to -V^2/(4 eps0)
 1.00  -0.059406   0.99281
 0.50  -0.014931   0.99811
 0.25  -0.003738   0.99945
```
